**Thickness expansion of the reflectance of an ultrathin film**

The program tests $R=R_0+R_1x+R_2x^2+O(x^3)$ at normal incidence, where $x=2\pi d/\lambda$, $d$ is the film thickness and $\lambda$ the vacuum wavelength. The linear coefficient is $R_1=4n_0(n_s-n_0)\varepsilon''/(n_0+n_s)^3$, with $n_0$ and $n_s$ the real indices of the ambient and the transparent substrate and $\varepsilon''$ the imaginary part of the film permittivity. It asserts that both coefficients agree with central differences of a high-precision boundary-matching solution in six cases, including a lossless film of negative permittivity and an absorbing film between an ambient and a substrate of equal index. It also asserts the closed form for lossless films, the absorptance from field quadrature, and the incoherent plate formula against an average over coherent phases. For 1 nm films on silica at 633 nm, the output gives a reflectance change of 0.00027 for titanium dioxide and 0.027 for chromium. The incoherent back reflection of a plate lowers the chromium value to 0.018. On opaque chromium, the lossless oxide film has a first-order change of −0.0050.

## Check in Python

```python
"""Normal-incidence reflectance R of an ultrathin film on a transparent substrate.
Result under test, with x = 2 pi d / wavelength and S = n0 + ns:
  R = R0 + R1 x + R2 x^2 + O(x^3),  R1 = 4 n0 (ns-n0) eps'' / S^3,
  R2 = 4 n0 [ns (eps'-n0^2)(eps'-ns^2) + (2 n0-ns) eps''^2] / S^4.
n0, ns: ambient and substrate indices; eps = eps' + i eps'': film permittivity;
d: film thickness. Time factor exp(-i omega t), so absorption means eps'' > 0.
A lossless film has R1 = 0; an absorbing film has R1 != 0 unless ns = n0.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import quad, solve_ivp

mp.mp.dps = 45


def match(n0, eps, ns, x):
    """Solve continuity of E and dE/dz; return r, two film amplitudes, t."""
    n = mp.sqrt(mp.mpc(eps))
    p = mp.exp(1j * n * x)
    matrix = mp.matrix([[-1, 1, 1, 0], [n0, n, -n, 0],
                        [0, p, 1 / p, -1], [0, n * p, -n / p, -ns]])
    return mp.lu_solve(matrix, mp.matrix([1, n0, 0, 0]))


def reflectance(n0, eps, ns, x):
    return abs(match(n0, eps, ns, x)[0])**2


def numerical_coefficients(n0, eps, ns):
    """First two Taylor coefficients of R from central differences."""
    h = mp.mpf('1e-10')
    plus, minus = reflectance(n0, eps, ns, h), reflectance(n0, eps, ns, -h)
    zero = reflectance(n0, eps, ns, mp.mpf(0))
    return float((plus - minus) / (2*h)), float((plus + minus - 2*zero) / (2*h*h))


def derived_coefficients(n0, eps, ns):
    e1, e2, s = complex(eps).real, complex(eps).imag, n0 + ns
    first = 4*n0*(ns - n0)*e2/s**3
    second = 4*n0*(ns*(e1 - n0**2)*(e1 - ns**2) + (2*n0 - ns)*e2**2)/s**4
    return first, second


def stack(n0, layers, ns, wavelength):
    """R and T of layers [(index, thickness), ...], listed from the ambient."""
    vector = np.array([1, ns], dtype=complex)
    for n, d in reversed(layers):
        phase = 2*np.pi*n*d/wavelength
        vector = np.array([[np.cos(phase), -1j*np.sin(phase)/n],
                           [-1j*n*np.sin(phase), np.cos(phase)]]) @ vector
    b, c = vector
    return abs((n0*b - c)/(n0*b + c))**2, 4*n0*np.real(ns)/abs(n0*b + c)**2


def integrated_reflectance(n0, layers, ns, wavelength):
    """R from direct integration of E'' = -k0^2 eps E, back to front."""
    k0 = 2*np.pi/wavelength
    state = np.array([1, 1j*k0*ns], dtype=complex)
    for n, d in reversed(layers):
        sol = solve_ivp(lambda z, y: [y[1], -(k0*n)**2*y[0]], (d, 0), state,
                        rtol=1e-10, atol=1e-13)
        state = sol.y[:, -1]
    scaled = state[1]/(1j*k0*n0)
    return abs((state[0] - scaled)/(state[0] + scaled))**2


# Taylor coefficients, including a lossless film with negative permittivity
cases = [(1.0, 5.76, 1.46), (1.5, -9.0, 1.2), (1.0, -1.3 + 20.5j, 1.46),
         (1.33, 4 + 3j, 1.0), (1.0, 2.1 + 0.4j, 3.5), (1.4, 6 + 2j, 1.4)]
h = mp.mpf('1e-10')
for n0, eps, ns in cases:
    found = numerical_coefficients(n0, eps, ns)
    assert np.allclose(found, derived_coefficients(n0, eps, ns), rtol=1e-11, atol=1e-12)
    s = n0 + ns
    rp, rm, rz = [match(n0, eps, ns, y)[0] for y in (h, -h, mp.mpf(0))]
    r1 = 2j*n0*(eps - ns**2)/s**2
    r2 = 1j*(n0*ns + eps)*r1/s
    assert abs(complex((rp - rm)/(2*h)) - r1) < 1e-11
    assert abs(complex((rp + rm - 2*rz)/(2*h*h)) - r2) < 1e-10
    tp, tm = [abs(match(n0, eps, ns, y)[3])**2*ns/n0 for y in (h, -h)]
    t_slope = -4*n0*ns/s**2*2*complex(eps).imag/s
    assert abs(float((tp - tm)/(2*h)) - t_slope) < 1e-11

# Lossless films: even reflectance and the closed form at large thickness
for n0, eps, ns in cases[:2]:
    big = mp.mpf('0.9')
    exact = reflectance(n0, eps, ns, big)
    assert abs(exact - reflectance(n0, eps, ns, -big)) < mp.mpf('1e-35')
    sine_term = (np.sin(0.9*np.sqrt(complex(eps)))**2/eps).real
    closed = 1 - 4*n0*ns/((n0 + ns)**2 + (eps - n0**2)*(eps - ns**2)*sine_term)
    assert abs(float(exact) - closed) < 1e-12
for invisible in (1.0**2, 1.46**2):
    change = reflectance(1.0, invisible, 1.46, 0.9) - reflectance(1.0, 2.0, 1.46, 0)
    assert abs(change) < 1e-14

# Matched ambient and substrate: the absorbing film changes R only at second order
n0, eps, ns = cases[-1]
matched = float(reflectance(n0, eps, ns, h)/h**2)
assert abs(matched/(abs(eps - n0**2)**2/(4*n0**2)) - 1) < 1e-8

# Worked example: rough typical optical constants, lengths in nm
wavelength, d, n0, ns = 633.0, 1.0, 1.0, 1.46
n_oxide, n_metal = 2.4, 3.1 + 3.3j
eps_oxide, eps_metal = n_oxide**2, n_metal**2
x, s = 2*np.pi*d/wavelength, n0 + ns
r0 = (n0 - ns)/s
R0, T0 = r0**2, 4*n0*ns/s**2


def delta(n, thickness=d):
    return stack(n0, [(n, thickness)], ns, wavelength)[0] - R0


def show(label, value, unit='1'):
    print(f'{label}: {value:.5g} [{unit}]')


show('wavelength', wavelength, 'nm')
show('film thickness d', d, 'nm')
show('ambient index n0', n0)
show('silica index ns', ns)
show('TiO2 index', n_oxide)
show('Cr index n', n_metal.real)
show('Cr extinction k', n_metal.imag)
show('x = k0 d', x)
show('bare r0', r0)
show('bare R0', R0)
show('bare T0', T0)
for name, n, eps in (('TiO2', n_oxide, eps_oxide), ('Cr', n_metal, eps_metal)):
    first, second = derived_coefficients(n0, eps, ns)
    exact = delta(n)
    assert abs(exact + R0 - float(reflectance(n0, eps, ns, x))) < 1e-13
    assert abs(exact - first*x - second*x*x) < abs(exact - first*x)
    show(name + " eps'", complex(eps).real)
    show(name + " eps''", complex(eps).imag)
    show(name + ' |eps| x/S', abs(eps)*x/s)
    show(name + ' coefficient R1', first)
    show(name + ' coefficient R2', second)
    show(name + ' first-order change', first*x)
    show(name + ' second-order change', second*x*x)
    show(name + ' exact change R-R0', exact)
for thickness in (0.5, 2.0, 4.0):
    print(f'd = {thickness} nm, exact R-R0 [1]: TiO2 {delta(n_oxide, thickness):.4e}, '
          f'Cr {delta(n_metal, thickness):.4e}')
power_oxide = np.log2(delta(n_oxide, 0.02)/delta(n_oxide, 0.01))
power_metal = np.log2(delta(n_metal, 0.02)/delta(n_metal, 0.01))
assert abs(power_oxide - 2) < 0.001 and abs(power_metal - 1) < 0.005
show('TiO2 growth exponent, 0.01 to 0.02 nm', power_oxide)
show('Cr growth exponent, 0.01 to 0.02 nm', power_metal)


def absorbed(y):
    """Absorptance of the metal film from quadrature of the field intensity."""
    sol = match(n0, eps_metal, ns, y)
    a, b = complex(sol[1]), complex(sol[2])
    integral = quad(lambda z: abs(a*np.exp(1j*n_metal*z)
                                 + b*np.exp(-1j*n_metal*z))**2, 0, y,
                    epsabs=0, epsrel=1e-11)[0]
    return eps_metal.imag*integral/n0


R_metal, T_metal = stack(n0, [(n_metal, d)], ns, wavelength)
A_metal = absorbed(x)
A_first = 4*n0*eps_metal.imag*x/s**2
assert abs(A_metal + R_metal + T_metal - 1) < 1e-11
assert abs(absorbed(1e-6)/(A_first/x*1e-6) - 1) < 1e-4
small_change = float(reflectance(n0, eps_metal, ns, 1e-6)) - R0
assert abs(small_change/(-r0*absorbed(1e-6)) - 1) < 1e-4
show('Cr exact absorptance', A_metal)
show('Cr first-order absorptance', A_first)
show('Cr exact transmittance', T_metal)
glass_side = stack(ns, [(n_metal, d)], n0, wavelength)[0]
show('Cr first-order change, glass side', derived_coefficients(ns, eps_metal, n0)[0]*x)
show('Cr exact change, glass side', glass_side - R0)
c1, c2 = derived_coefficients(n0, eps_metal, ns)
show('Cr thickness where two orders are equal', c1/abs(c2)*d/x, 'nm')
k_equal = (ns*(eps_oxide - n0**2)*(eps_oxide - ns**2)*x
           / ((ns - n0)*s*2*n_oxide))
assert abs(delta(n_oxide + 1j*k_equal)/delta(n_oxide) - 2) < 0.04
show('TiO2 k giving equal linear and quadratic changes', k_equal)

# An absorbing substrate removes the second-order protection
r0_abs = (n0 - n_metal)/(n0 + n_metal)
r1_abs = 2j*n0*(eps_oxide - n_metal**2)/(n0 + n_metal)**2
slope_abs = 2*np.real(np.conj(r0_abs)*r1_abs)
assert abs(numerical_coefficients(n0, eps_oxide, n_metal)[0] - slope_abs) < 1e-11
assert abs(slope_abs) > 1e-3
show('TiO2 on opaque Cr, first-order change', slope_abs*x)

# Neglected effects: incoherent back surface of a transparent plate
bare_plate = 2*R0/(1 + R0)
for name, n in (('TiO2', n_oxide), ('Cr', n_metal)):
    front, through = stack(n0, [(n, d)], ns, wavelength)
    inside = stack(ns, [(n, d)], n0, wavelength)[0]
    plate = front + through**2*R0/(1 - inside*R0)
    period = wavelength/(2*ns)
    coherent = [stack(n0, [(n, d), (ns, j*period/64)], n0, wavelength)[0]
                for j in range(64)]
    assert abs(np.mean(coherent) - plate) < 1e-12
    show(name + ' change with plate back surface', plate - bare_plate)

# Half the metal oxidised, with a rough doubling of volume and oxide index 2.2
oxidised = [(2.2, d), (n_metal, d/2)]
R_oxidised = stack(n0, oxidised, ns, wavelength)[0]
assert abs(R_oxidised - integrated_reflectance(n0, oxidised, ns, wavelength)) < 1e-8
show('Cr half oxidised (oxide n=2.2, 1 nm), change', R_oxidised - R0)

# Incomplete coverage at equal metal volume: two-dimensional Bruggeman model of
# a random mixture in columns much taller than wide, an idealisation at 1.25 nm
cover = 0.8
b = (2*cover - 1)*(eps_metal - 1)
root = np.sqrt(b*b/4 + eps_metal)
eps_mix = max((b/2 + root, b/2 - root), key=lambda value: value.imag)
balance = (cover*(eps_metal - eps_mix)/(eps_metal + eps_mix)
           + (1 - cover)*(1 - eps_mix)/(1 + eps_mix))
assert abs(balance) < 1e-12
show('Cr at coverage 0.8, equal volume, change', delta(np.sqrt(eps_mix), d/cover))
eps_low = eps_metal.real + 0.8j*eps_metal.imag
show("Cr with eps'' lower by 20 percent, change", delta(np.sqrt(eps_low)))
show('TiO2 with residual k = 0.001, change', delta(n_oxide + 0.001j))
print('PASS')
```

Printed output:

```
wavelength: 633 [nm]
film thickness d: 1 [nm]
ambient index n0: 1 [1]
silica index ns: 1.46 [1]
TiO2 index: 2.4 [1]
Cr index n: 3.1 [1]
Cr extinction k: 3.3 [1]
x = k0 d: 0.009926 [1]
bare r0: -0.18699 [1]
bare R0: 0.034966 [1]
bare T0: 0.96503 [1]
TiO2 eps': 5.76 [1]
TiO2 eps'': 0 [1]
TiO2 |eps| x/S: 0.023241 [1]
TiO2 coefficient R1: 0 [1]
TiO2 coefficient R2: 2.7542 [1]
TiO2 first-order change: 0 [1]
TiO2 second-order change: 0.00027136 [1]
TiO2 exact change R-R0: 0.00027123 [1]
Cr eps': -1.28 [1]
Cr eps'': 20.46 [1]
Cr |eps| x/S: 0.082717 [1]
Cr coefficient R1: 2.5288 [1]
Cr coefficient R2: 25.931 [1]
Cr first-order change: 0.025101 [1]
Cr second-order change: 0.0025548 [1]
Cr exact change R-R0: 0.027132 [1]
d = 0.5 nm, exact R-R0 [1]: TiO2 6.7832e-05, Cr 1.3119e-02
d = 2.0 nm, exact R-R0 [1]: TiO2 1.0834e-03, Cr 5.6695e-02
d = 4.0 nm, exact R-R0 [1]: TiO2 4.3093e-03, Cr 1.1712e-01
TiO2 growth exponent, 0.01 to 0.02 nm: 2 [1]
Cr growth exponent, 0.01 to 0.02 nm: 1.0015 [1]
Cr exact absorptance: 0.11454 [1]
Cr first-order absorptance: 0.13424 [1]
Cr exact transmittance: 0.82336 [1]
Cr first-order change, glass side: -0.036648 [1]
Cr exact change, glass side: -0.025552 [1]
Cr thickness where two orders are equal: 9.8249 [nm]
TiO2 k giving equal linear and quadratic changes: 0.04608 [1]
TiO2 on opaque Cr, first-order change: -0.0050395 [1]
TiO2 change with plate back surface: 0.00025322 [1]
Cr change with plate back surface: 0.01824 [1]
Cr half oxidised (oxide n=2.2, 1 nm), change: 0.013056 [1]
Cr at coverage 0.8, equal volume, change: 0.02024 [1]
Cr with eps'' lower by 20 percent, change: 0.021478 [1]
TiO2 with residual k = 0.001, change: 0.00027711 [1]
PASS
```
